# The steepest negative slope of an empirical Esaki-diode current law: verification in Python

```python
# Result under test: for the empirical Esaki-diode law
#     J(V) = Jp (V/Vp) exp(1 - V/Vp),   Jp > 0, Vp > 0,
# the differential conductance per area G = dJ/dV has its global minimum
# at V = 2 Vp, with the value -Jp/(e Vp), e being Euler's number.
# J: current density (A/cm2), V: junction voltage (V), G: S/cm2,
# Jp, Vp: current density and voltage of the tunnelling peak.
# The example is a GaAs diode with rough typical parameters; effects that
# the law leaves out are estimated roughly. The doping assumed for the band
# filling and temperature estimates gives a peak of only a few A/cm2 in the
# barrier model, so these estimates do not describe a diode with the assumed Jp.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

q, hbar, h = const.e, const.hbar, const.h
m0, kB, eps0 = const.m_e, const.k, const.epsilon_0
EULER = np.exp(1.0)


def esaki(V, Jp, Vp):
    return Jp * (V / Vp) * np.exp(1 - V / Vp)


def slope(law, V, step):
    return (law(V + step) - law(V - step)) / (2 * step)


def curvature(law, V, step):
    return (law(V + step) - 2 * law(V) + law(V - step)) / step**2


def steepest_fall(law, low, high, scale):
    """Global scan of the numerical slope, then refinement of its minimum."""
    step = 1e-3 * scale
    grid = np.linspace(low, high, 2801)
    i = int(np.argmin(slope(law, grid, step)))
    assert 2 < i < len(grid) - 3
    V = brentq(lambda v: curvature(law, v, step), grid[i - 2], grid[i + 2])
    return V, slope(law, V, step)


# ---- the law itself, for several parameter pairs ----
for Jp_t, Vp_t in [(1.0, 1.0), (1000.0, 0.1), (20.0, 0.8), (3.7, 0.055)]:
    def law_t(V):
        return esaki(V, Jp_t, Vp_t)
    V_min, G_min = steepest_fall(law_t, -2 * Vp_t, 12 * Vp_t, Vp_t)
    assert abs(V_min / (2 * Vp_t) - 1) < 1e-5
    assert abs(G_min / (-Jp_t / (EULER * Vp_t)) - 1) < 1e-5
    # current peak found by direct maximization
    top = minimize_scalar(lambda v: -law_t(v), bounds=(0, 5 * Vp_t),
                          method="bounded", options={"xatol": 1e-9 * Vp_t})
    assert abs(top.x / Vp_t - 1) < 1e-5 and abs(-top.fun / Jp_t - 1) < 1e-9
    # derived first and second derivatives against finite differences
    x = np.linspace(-1.5, 8, 39)
    d = 1e-3 * Vp_t
    G_formula = Jp_t / Vp_t * (1 - x) * np.exp(1 - x)
    C_formula = Jp_t / Vp_t**2 * (x - 2) * np.exp(1 - x)
    assert np.allclose(slope(law_t, x * Vp_t, d), G_formula,
                       rtol=1e-5, atol=1e-5 * Jp_t / Vp_t)
    assert np.allclose(curvature(law_t, x * Vp_t, d), C_formula,
                       rtol=1e-5, atol=1e-5 * Jp_t / Vp_t**2)
    # slope curve = shifted, inverted, rescaled current curve
    shifted = -law_t(x * Vp_t - Vp_t) / (EULER * Vp_t)
    assert np.allclose(slope(law_t, x * Vp_t, d), shifted,
                       rtol=1e-5, atol=1e-5 * Jp_t / Vp_t)
    # G falls everywhere below 2 Vp and rises everywhere above it
    grid = np.linspace(-2, 12, 2801)
    change = np.diff(slope(law_t, grid * Vp_t, d))
    middle = 0.5 * (grid[1:] + grid[:-1])
    assert np.all(change[middle < 1.99] < 0)
    assert np.all(change[middle > 2.01] > 0)

# ---- worked example: GaAs diode, rough typical values ----
Jp, Vp, area_um2 = 1000.0, 0.10, 100.0


def J(V):
    return esaki(V, Jp, Vp)


V_s, G_s = steepest_fall(J, -2 * Vp, 12 * Vp, Vp)
G_exact = -Jp / (EULER * Vp)
G_device = G_exact * area_um2 * 1e-8          # S, since 1 um2 = 1e-8 cm2
print("GaAs Esaki diode, rough typical parameters")
print(f"peak current density Jp = {Jp:.0f} A/cm2")
print(f"peak voltage Vp = {Vp:.2f} V")
print(f"junction area = {area_um2:.0f} um2")
print(f"steepest fall, numerical search: V = {V_s:.5f} V")
print(f"slope there, finite difference: G = {G_s:.1f} S/cm2")
print(f"formula -Jp/(e Vp) = {G_exact:.1f} S/cm2")
print(f"current density at 2Vp = {J(2 * Vp):.1f} A/cm2")
print(f"device conductance at 2Vp = {G_device * 1e3:.3f} mS")
print(f"device differential resistance = {1 / G_device:.1f} ohm")
for ratio in (0.0, 0.5, 1.0, 1.5, 2.0, 2.5, 3.0, 4.0):
    G_here = slope(J, ratio * Vp, 1e-4 * Vp)
    G_here = 0.0 if abs(G_here) < 0.01 else G_here
    print(f"V = {ratio * Vp:.2f} V: G = {G_here:.1f} S/cm2")


# ---- shape of the law: a rival band-overlap form with the same peak ----
def J_overlap(V):
    return Jp * (V / Vp) * (3 - V / Vp)**2 / 4


V_o, G_o = steepest_fall(J_overlap, 0.01 * Vp, 2.99 * Vp, Vp)
assert abs(V_o / (2 * Vp) - 1) < 1e-5
assert abs(G_o / (-0.75 * Jp / Vp) - 1) < 1e-5
print(f"overlap law: steepest at {V_o:.4f} V, G = {G_o:.0f} S/cm2")
print(f"overlap-law slope / Esaki-law slope = {G_o / G_exact:.2f}")

# ---- band filling and the end of direct tunnelling ----
gap300, gap_rate = 1.42, -0.45e-3             # eV, eV/K (rough)
m_e, m_lh, m_hh = 0.067, 0.08, 0.5            # masses in units of m0
N_D, N_A = 1e25, 5e25                         # m^-3


def filling(density, mass):
    k_F = (3 * np.pi**2 * density)**(1 / 3)
    return (hbar * k_F)**2 / (2 * mass * m0) / q


# two-band nonparabolicity: E (1 + alpha E) = parabolic energy
alpha = (1 - m_e)**2 / gap300
fill_n = (-1 + np.sqrt(1 + 4 * alpha * filling(N_D, m_e))) / (2 * alpha)
fill_p = filling(N_A, m_hh)
V_close = fill_n + fill_p
assert V_close > 2 * Vp                       # overlap still open at 2 Vp
print(f"donors {N_D * 1e-6:.0e} cm-3, acceptors {N_A * 1e-6:.0e} cm-3")
print(f"band filling: n side {fill_n:.3f} eV, p side {fill_p:.3f} eV")
print(f"direct tunnelling closes at about {V_close:.3f} V")
print(f"law still gives {J(V_close):.0f} A/cm2 there")

# ---- series resistance: terminal voltage = V + r J ----
r_series = 2e-5                               # ohm cm2, rough
V_j = np.linspace(0, 0.6, 20001)
V_t = V_j + r_series * J(V_j)
assert np.all(np.diff(V_t) > 0)               # terminal curve single-valued
G_t = np.gradient(J(V_j), V_t)
i_t = int(np.argmin(G_t))
G_t_formula = G_exact / (1 + r_series * G_exact)
assert abs(V_j[i_t] - 2 * Vp) < 1e-4
assert abs(G_t[i_t] / G_t_formula - 1) < 1e-4
print(f"series resistance = {r_series:.0e} ohm cm2 (rough)")
print(f"terminal voltage at steepest point = {V_t[i_t]:.4f} V")
print(f"terminal slope there = {G_t[i_t]:.0f} S/cm2")
print(f"change of slope by series resistance = "
      f"{100 * (G_t[i_t] / G_exact - 1):.1f} %")

# ---- excess current through gap states, rough exponential ----
J_x0, V_x0, rate_x = 30.0, 0.5, 6.0           # A/cm2, V, 1/V


def J_excess(V):
    return J_x0 * np.exp(rate_x * (V - V_x0))


def J_total(V):
    return J(V) + J_excess(V)


V_x, G_x = steepest_fall(J_total, 0.0, 0.6, Vp)
# small shift predicted from the curvature of the slope minimum
shift = -rate_x**2 * J_excess(2 * Vp) / (Jp / (EULER * Vp**3))
assert abs((V_x - 2 * Vp) / shift - 1) < 0.05  # first-order estimate
valley = minimize_scalar(J_total, bounds=(0.3, 0.9), method="bounded")
peak = minimize_scalar(lambda v: -J_total(v), bounds=(0.0, 0.3),
                       method="bounded")
print(f"excess current: {J_x0:.0f} A/cm2 at {V_x0:.1f} V, "
      f"rate {rate_x:.0f} per V (rough)")
print(f"excess current at 2Vp = {J_excess(2 * Vp):.2f} A/cm2")
print(f"with excess: steepest at {V_x:.5f} V, G = {G_x:.0f} S/cm2")
print(f"valley at {valley.x:.3f} V, {valley.fun:.0f} A/cm2")
print(f"peak-to-valley ratio = {-peak.fun / valley.fun:.1f}")

# ---- depletion region, thermal currents, temperature of use ----
eps = 12.9 * eps0
lifetime, v_limit = 1e-10, 1e5                # s, m/s (rough)


def gap(T):
    return gap300 + gap_rate * (T - 300)


def band_drop(T, V):
    return gap(T) + fill_n + fill_p - V


def width(T, V):
    return np.sqrt(2 * eps * band_drop(T, V) * (1 / N_A + 1 / N_D) / q)


def thermal_currents(T, V):
    """Recombination in the depletion region; upper estimate of diffusion."""
    def band_density(mass):
        return 2 * (2 * np.pi * mass * m0 * kB * T / h**2)**1.5
    n_i = np.sqrt(band_density(m_e) * band_density(m_hh))
    n_i *= np.exp(-gap(T) * q / (2 * kB * T))
    recomb = q * n_i * width(T, V) / (2 * lifetime)
    recomb *= np.exp(q * V / (2 * kB * T))
    diffusion = q * n_i**2 * v_limit * (1 / N_A + 1 / N_D)
    diffusion *= np.exp(q * V / (kB * T))
    return recomb * 1e-4, diffusion * 1e-4    # A/cm2


for T in (300.0, 400.0):
    recomb, diffusion = thermal_currents(T, 2 * Vp)
    assert diffusion < recomb < 1e-3 * J(2 * Vp)
    print(f"{T:.0f} K, at 2Vp: recombination {recomb:.1e}, "
          f"diffusion below {diffusion:.1e} A/cm2")

m_two_band = 2 * m_e * m_lh / (m_e + m_lh) * m0


def tunnel_exponent(E_gap, field, start, kink=None):
    """2 * integral of the two-band decay constant across the gap.
    field(u): field in V/m after a band drop u in V; start: drop at entry."""
    def integrand(y):
        decay = np.sqrt(2 * m_two_band * q * y * (1 - y / E_gap)) / hbar
        return 2 * decay / field(start + y)
    points = [kink - start] if kink is not None else None
    return quad(integrand, 0, E_gap, points=points, limit=200)[0]


F_test = 2e8
closed = (np.pi * np.sqrt(m_two_band) * (gap300 * q)**1.5
          / (2 * np.sqrt(2) * q * hbar * F_test))
assert abs(tunnel_exponent(gap300, lambda u: F_test, 0.0) / closed - 1) < 1e-6


def junction_exponent(T, V):
    drop = band_drop(T, V)
    p_drop = drop * N_D / (N_A + N_D)

    def field(u):
        if u < p_drop:
            return np.sqrt(2 * q * N_A * u / eps)
        return np.sqrt(2 * q * N_D * (drop - u) / eps)
    entry = (drop - gap(T)) / 2               # middle of the band overlap
    kink = p_drop if p_drop > entry else None
    return tunnel_exponent(gap(T), field, entry, kink)


# Barrier factor at the stated doping only. A diode that reaches the assumed
# Jp has a smaller exponent, which changes less with temperature. Thermal
# smearing of the occupations, left out here, lowers the factor. A tunnelling
# mass that shrinks with the gap, also left out, raises it.
S300, S400 = junction_exponent(300.0, Vp), junction_exponent(400.0, Vp)
peak_ratio = np.exp(S300 - S400)
assert peak_ratio > 1                         # gap shrinkage raises the peak
W = width(300.0, Vp)
print(f"depletion width at Vp = {W * 1e9:.1f} nm")
print(f"largest field at Vp = {2 * band_drop(300.0, Vp) / W * 1e-8:.2f} MV/cm")
print(f"tunnelling exponent: {S300:.2f} at 300 K, {S400:.2f} at 400 K")
print(f"barrier factor Jp(400 K)/Jp(300 K) at this doping = {peak_ratio:.2f}")
print(f"slope at 2Vp scaled to 400 K (doping too low for Jp, no smearing) = {G_exact * peak_ratio:.0f} S/cm2")

print("no test failed")
```

Printed output:

```
GaAs Esaki diode, rough typical parameters
peak current density Jp = 1000 A/cm2
peak voltage Vp = 0.10 V
junction area = 100 um2
steepest fall, numerical search: V = 0.20000 V
slope there, finite difference: G = -3678.8 S/cm2
formula -Jp/(e Vp) = -3678.8 S/cm2
current density at 2Vp = 735.8 A/cm2
device conductance at 2Vp = -3.679 mS
device differential resistance = -271.8 ohm
V = 0.00 V: G = 27182.8 S/cm2
V = 0.05 V: G = 8243.6 S/cm2
V = 0.10 V: G = 0.0 S/cm2
V = 0.15 V: G = -3032.7 S/cm2
V = 0.20 V: G = -3678.8 S/cm2
V = 0.25 V: G = -3347.0 S/cm2
V = 0.30 V: G = -2706.7 S/cm2
V = 0.40 V: G = -1493.6 S/cm2
overlap law: steepest at 0.2000 V, G = -7500 S/cm2
overlap-law slope / Esaki-law slope = 2.04
donors 1e+19 cm-3, acceptors 5e+19 cm-3
band filling: n side 0.222 eV, p side 0.099 eV
direct tunnelling closes at about 0.321 V
law still gives 351 A/cm2 there
series resistance = 2e-05 ohm cm2 (rough)
terminal voltage at steepest point = 0.2147 V
terminal slope there = -3971 S/cm2
change of slope by series resistance = 7.9 %
excess current: 30 A/cm2 at 0.5 V, rate 6 per V (rough)
excess current at 2Vp = 4.96 A/cm2
with excess: steepest at 0.19952 V, G = -3649 S/cm2
valley at 0.602 V, 95 A/cm2
peak-to-valley ratio = 10.5
300 K, at 2Vp: recombination 1.4e-07, diffusion below 2.4e-15 A/cm2
400 K, at 2Vp: recombination 1.5e-04, diffusion below 2.8e-09 A/cm2
depletion width at Vp = 16.8 nm
largest field at Vp = 1.96 MV/cm
tunnelling exponent: 13.49 at 300 K, 13.01 at 400 K
barrier factor Jp(400 K)/Jp(300 K) at this doping = 1.61
slope at 2Vp scaled to 400 K (doping too low for Jp, no smearing) = -5938 S/cm2
no test failed
```
